# Mean Waiting Times in Kinetic Monte Carlo Are Not Statistically Exact: a program that tests the result

```python
# Result under test: for n hops with equal total rate R, the kinetic Monte
# Carlo time has mean n/R and variance n/R^2. A "mean clock", which adds 1/R
# per hop, keeps the mean and has zero variance at fixed n.
# Also tested: what the mean clock loses for unequal total rates, for escape
# with a random number of hops, and for position at a fixed time.
# Symbols: k = channel rate, R = sum of channel rates, n = number of hops,
# N = random number of hops, L = distance to the exits in sites,
# p = probability of a hop to the right.
import itertools
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.special import gammaincc


def passage_moments(generator, start):
    """Mean and variance of the absorption time from a master equation."""
    first = np.linalg.solve(generator, -np.ones(len(generator)))
    second = np.linalg.solve(generator, -2 * first)
    return first[start], second[start] - first[start] ** 2


def hop_counter(n, total_rate):
    """Master equation of the hop count, absorbed at the n-th hop."""
    return total_rate * (np.eye(n, k=1) - np.eye(n))


# --- competing clocks: wait statistics, separately for each winning channel
channel_rates = np.array([0.5, 1.1, 2.4])
R_channels = channel_rates.sum()
for i, k_win in enumerate(channel_rates):
    losers = np.delete(channel_rates, i)

    def win_density(t):
        return k_win * np.exp(-k_win * t) * np.prod(np.exp(-losers * t))

    m0, m1, m2 = [quad(lambda t: t**q * win_density(t), 0, 20)[0]
                  for q in range(3)]
    assert abs(m0 - k_win / R_channels) < 1e-8
    assert abs(m1 / m0 - 1 / R_channels) < 1e-7
    assert abs(m2 / m0 - (m1 / m0) ** 2 - 1 / R_channels**2) < 1e-7

# --- silicon vacancy example: rough typical inputs
temperature = 900.0        # K
barrier = 0.4              # eV
attempt = 10.0             # 1/ps
lattice = 0.543            # nm
n_hops = 100
kT = constants.k * temperature / constants.e
bond = np.sqrt(3) / 4 * lattice
bond_rate = attempt * np.exp(-barrier / kT)
R = 4 * bond_rate
print(f"temperature: {temperature:.0f} K")
print(f"barrier: {barrier:.2f} eV")
print(f"attempt frequency: {attempt:.1f} 1/ps")
print(f"lattice parameter: {lattice:.3f} nm")
print(f"bond length: {bond:.4f} nm")
print(f"thermal energy kT: {kT:.5f} eV")
print(f"rate per bond: {bond_rate:.5f} 1/ps")
print(f"total rate R: {R:.5f} 1/ps")
print(f"mean wait 1/R: {1 / R:.3f} ps")

# --- mean and variance of the n-hop time from the master equation
for n in (1, 10, n_hops):
    mean_n, var_n = passage_moments(hop_counter(n, R), 0)
    assert np.isclose(mean_n, n / R, rtol=1e-9)
    assert np.isclose(var_n, n / R**2, rtol=1e-7)
    print(f"n={n}: mean {mean_n:.2f} ps, std {np.sqrt(var_n):.2f} ps, "
          f"std/mean {np.sqrt(var_n) / mean_n:.4f}")
print(f"n={n_hops}: variance {var_n:.1f} ps^2")

# --- chance of finishing n hops by a deadline
finish = {}
for fraction in (0.9, 1.1):
    x = fraction * n_hops
    finish[fraction] = 1 - expm(hop_counter(n_hops, 1.0) * x)[0].sum()
    assert abs(finish[fraction] - (1 - gammaincc(n_hops, x))) < 1e-8
    print(f"P(done by {fraction:.1f} of mean time): "
          f"{finish[fraction]:.4f}, mean clock {float(fraction >= 1):.0f}")

# --- simulation with four separate clocks per site on the diamond lattice
rng = np.random.default_rng(12345)
runs = 20000
bonds = bond / np.sqrt(3) * np.array(
    [[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
elapsed = np.zeros(runs)
position = np.zeros((runs, 3))
for hop in range(n_hops):
    clocks = rng.exponential(1 / bond_rate, (runs, 4))
    elapsed += clocks.min(axis=1)
    position += (-1) ** hop * bonds[clocks.argmin(axis=1)]
square = (position**2).sum(axis=1)
# tolerances are about four or more standard errors of 20000 runs
assert abs(elapsed.mean() * R / n_hops - 1) < 0.004
assert abs(elapsed.var(ddof=1) * R**2 / n_hops - 1) < 0.05
assert abs(square.mean() / (n_hops * bond**2) - 1) < 0.03
assert abs(np.corrcoef(elapsed, square)[0, 1]) < 0.03
for fraction, probability in finish.items():
    sampled = np.mean(elapsed <= fraction * n_hops / R)
    assert abs(sampled - probability) < 0.015
print(f"simulation runs: {runs}")
print(f"simulated mean: {elapsed.mean():.2f} ps, "
      f"standard error {elapsed.std(ddof=1) / np.sqrt(runs):.2f} ps")
print(f"simulated std: {elapsed.std(ddof=1):.2f} ps")
print(f"rms displacement, formula: {bond * np.sqrt(n_hops):.3f} nm")
print(f"rms displacement, simulated: {np.sqrt(square.mean()):.3f} nm")

# --- unequal total rates: master equation against all enumerated paths
k = np.array([[0, 1, 3], [2, 0, 0.5], [0.4, 0.6, 0]])
R_state = k.sum(axis=1)
n_short = 6
generator = (np.kron(np.eye(n_short, k=1), k)
             - np.kron(np.eye(n_short), np.diag(R_state)))
true_mean, true_var = passage_moments(generator, 0)
weights, clock_times, wait_vars = [], [], []
for tail in itertools.product(range(3), repeat=n_short - 1):
    path = (0,) + tail
    weight = np.prod([k[a, b] / R_state[a] for a, b in zip(path, path[1:])])
    weights.append(weight)
    clock_times.append(sum(1 / R_state[s] for s in path))
    wait_vars.append(sum(1 / R_state[s] ** 2 for s in path))
weights, clock_times = np.array(weights), np.array(clock_times)
clock_mean = weights @ clock_times
clock_var = weights @ (clock_times - clock_mean) ** 2
lost_var = weights @ np.array(wait_vars)
assert np.isclose(weights.sum(), 1)
assert np.isclose(true_mean, clock_mean)
assert np.isclose(true_var, clock_var + lost_var)
print("three-state network, total rates (1/time unit): "
      + ", ".join(f"{r:.1f}" for r in R_state))
print(f"network, {n_short} hops: true mean {true_mean:.4f}, "
      f"clock mean {clock_mean:.4f} time units")
print(f"network variance: true {true_var:.4f}, clock {clock_var:.4f}, "
      f"lost {lost_var:.4f} (time units)^2")

# --- escape from the centre of a line: the number of hops is random
R_line = 2.5
for L in (2, 10):
    size = 2 * L - 1
    step = 0.5 * (np.eye(size, k=1) + np.eye(size, k=-1))
    T_mean, T_var = passage_moments(R_line * (step - np.eye(size)), L - 1)
    alive = np.zeros(size)
    alive[L - 1] = 1
    N_mean = N_square = 0.0
    for m in range(5000):
        N_mean += alive.sum()
        N_square += (2 * m + 1) * alive.sum()
        alive = alive @ step
    N_var = N_square - N_mean**2
    assert np.isclose(N_mean, L**2)
    assert np.isclose(N_var, 2 * L**2 * (L**2 - 1) / 3)
    assert np.isclose(T_mean, N_mean / R_line)
    assert np.isclose(T_var, (N_var + N_mean) / R_line**2)
    lost_share = 1 - N_var / R_line**2 / T_var
    assert np.isclose(lost_share, 3 / (2 * L**2 + 1))
    print(f"escape L={L}: mean N {N_mean:.1f}, var N {N_var:.1f}, "
          f"lost share of time variance {lost_share:.4f}")

# --- position at fixed time on a line, step length 1, R*t = 20
mean_count = 20
sites = np.arange(-80, 81)
start = (sites == 0).astype(float)
for p in (0.5, 0.8, 1.0):
    step = p * np.eye(len(sites), k=1) + (1 - p) * np.eye(len(sites), k=-1)
    true_p = start @ expm(mean_count * (step - np.eye(len(sites))))
    clock_p = start @ np.linalg.matrix_power(step, mean_count)
    spread = [q @ sites**2 - (q @ sites) ** 2 for q in (true_p, clock_p)]
    assert np.isclose(true_p @ sites, clock_p @ sites, atol=1e-8)
    assert np.isclose(spread[0], mean_count, atol=1e-7)
    assert np.isclose(spread[1], 4 * p * (1 - p) * mean_count, atol=1e-7)
    print(f"position variance at Rt={mean_count}, p={p:.1f}: "
          f"true {spread[0]:.2f}, clock {abs(spread[1]):.2f} steps^2")

# --- sizes of neglected effects for the silicon example
barrier_error = 0.05       # eV, rough
print(f"barrier error {barrier_error:.2f} eV: mean time changes by factor "
      f"{np.exp(barrier_error / kT):.2f}")

doping = 1e19              # 1/cm^3
# weak binding is assumed; common donors such as phosphorus bind a vacancy by
# about 1 eV, and rare trapped walks could then dominate mean and variance
binding = 0.2              # eV, weak binding
site_density = 8 / (lattice * 1e-7) ** 3
deep = 4 * doping / site_density
longer = np.exp(binding / kT)


def mixed_survival(t):
    return (1 - deep) * np.exp(-t) + deep * np.exp(-t / longer)


# waits in units of 1/R; the binding energy is assumed to raise the barrier of
# every hop out of a deep site, and site depths of successive visits are taken
# as independent; return visits to the same deep sites would noticeably raise
# the variance, in the part that the clock keeps
mix_mean = 1 + deep * (longer - 1)
mix_kept = deep * (1 - deep) * (longer - 1) ** 2
mix_lost = 1 + deep * (longer**2 - 1)
end = 50 * longer
area = quad(mixed_survival, 0, end, limit=300)[0]
second = 2 * quad(lambda t: t * mixed_survival(t), 0, end, limit=300)[0]
assert np.isclose(area, mix_mean, rtol=1e-6)
assert np.isclose(second - area**2, mix_kept + mix_lost, rtol=1e-6)
print(f"doping {doping:.0e} 1/cm^3, binding {binding:.1f} eV: "
      f"share of deep sites {deep:.2e}")
print(f"deep-site wait longer by factor {longer:.2f}")
print(f"with deep sites: mean time x {mix_mean:.4f}, "
      f"variance x {mix_kept + mix_lost:.3f}")
print(f"of that variance factor: clock keeps {mix_kept:.3f}, "
      f"loses {mix_lost:.3f}")

quantum = constants.h * attempt * 1e12 / constants.e
print(f"tunnelling, Wigner rate increase: "
      f"{100 * (quantum / kT) ** 2 / 24:.2f} %")
print(f"one vibration period / mean wait: {100 * R / attempt:.2f} %")

field = 0.1                # MV/cm, on a vacancy of one elementary charge
drop = field * 0.1 * bond  # eV per bond, since 1 MV/cm = 0.1 V/nm
cosines = np.array([1, -1 / 3, -1 / 3, -1 / 3])
drifts, squares, changes = [], [], []
for c in (cosines, -cosines):
    boost = np.exp(drop * c / (2 * kT))
    drifts.append(boost @ c / boost.sum())
    squares.append(boost @ c**2 / boost.sum())
    changes.append(boost.mean() - 1)
field_loss = np.mean(drifts) ** 2 / np.mean(squares)
print(f"field {field:.1f} MV/cm: energy drop per bond {1000 * drop:.2f} meV")
print(f"field: relative change of total rate {max(changes):.1e}")
print(f"field: lost share of along-field position variance {field_loss:.1e}")

ramp = 200.0               # K/s, rough fast anneal
print(f"ramp {ramp:.0f} K/s: temperature rise during the walk "
      f"{ramp * n_hops / R * 1e-12:.1e} K")
print("tests ok")
```

It prints:

```
temperature: 900 K
barrier: 0.40 eV
attempt frequency: 10.0 1/ps
lattice parameter: 0.543 nm
bond length: 0.2351 nm
thermal energy kT: 0.07756 eV
rate per bond: 0.05756 1/ps
total rate R: 0.23023 1/ps
mean wait 1/R: 4.344 ps
n=1: mean 4.34 ps, std 4.34 ps, std/mean 1.0000
n=10: mean 43.44 ps, std 13.74 ps, std/mean 0.3162
n=100: mean 434.35 ps, std 43.44 ps, std/mean 0.1000
n=100: variance 1886.6 ps^2
P(done by 0.9 of mean time): 0.1582, mean clock 0
P(done by 1.1 of mean time): 0.8417, mean clock 1
simulation runs: 20000
simulated mean: 434.70 ps, standard error 0.31 ps
simulated std: 43.51 ps
rms displacement, formula: 2.351 nm
rms displacement, simulated: 2.355 nm
three-state network, total rates (1/time unit): 4.0, 2.5, 1.0
network, 6 hops: true mean 3.1406, clock mean 3.1406 time units
network variance: true 2.4545, clock 0.1633, lost 2.2912 (time units)^2
escape L=2: mean N 4.0, var N 8.0, lost share of time variance 0.3333
escape L=10: mean N 100.0, var N 6600.0, lost share of time variance 0.0149
position variance at Rt=20, p=0.5: true 20.00, clock 20.00 steps^2
position variance at Rt=20, p=0.8: true 20.00, clock 12.80 steps^2
position variance at Rt=20, p=1.0: true 20.00, clock 0.00 steps^2
barrier error 0.05 eV: mean time changes by factor 1.91
doping 1e+19 1/cm^3, binding 0.2 eV: share of deep sites 8.01e-04
deep-site wait longer by factor 13.18
with deep sites: mean time x 1.0098, variance x 1.257
of that variance factor: clock keeps 0.119, loses 1.138
tunnelling, Wigner rate increase: 1.18 %
one vibration period / mean wait: 2.30 %
field 0.1 MV/cm: energy drop per bond 2.35 meV
field: relative change of total rate 3.8e-05
field: lost share of along-field position variance 7.7e-05
ramp 200 K/s: temperature rise during the walk 8.7e-08 K
tests ok
```
